# Misfit dislocation spacing for complete relaxation of a one-percent lattice mismatch

## Problem

A ferroelectric film grows on a thick crystalline substrate. At the growth temperature the unstrained film period along the in-plane direction $x$ is one percent larger than that of the substrate. Along the other in-plane direction, $y$, the two periods agree. Straight misfit dislocations lie in the interface, parallel to $y$ and equally spaced. Each has a Burgers component of 0.4 nm along $x$, with the sign that relieves the mismatch.

(a) What spacing relaxes the mismatch completely?

(b) How closely does a film 100 nm thick approach this state in equilibrium?

(c) Is the film still unstrained after it has cooled and become polarized?

Let $a_f$ and $a_s$ be the unstrained periods of film and substrate, and define

$$f=\frac{a_f-a_s}{a_s}=0.01 .$$

The spacing is $L$, the Burgers component along $x$ is $b$, and $z$ points from the interface into the film. "Completely relaxed" means that the strain along $x$, averaged over one period $L$, vanishes in the film. The local strain near a dislocation does not vanish. All strains are small, so they are added linearly.

## First estimate by scaling

Over a distance $x$, the unstrained film and substrate get out of step by about $fx$. A dislocation takes up a slip proportional to $b$. One dislocation is therefore needed whenever $fx$ has grown to the order of $b$:

$$L\sim\frac{b}{f}=\frac{0.4\ \text{nm}}{0.01}=40\ \text{nm}.$$

This argument fixes the dependence on $b$ and $f$, but not the numerical factor.

Part (b) can be estimated in the same way. Let $\delta$ be the mismatch still unrelieved and $M$ an elastic modulus of the film. In a film of thickness $h$, one more dislocation per unit length along $x$ lowers the film energy per area by about $Mh\delta b$. The dislocation itself costs about $Mb^2$ per length of line. The two balance when

$$\delta\sim\frac{b}{h}=\frac{0.4}{100}=0.4\,\%.$$

This is 40% of the original mismatch. If the omitted factor were one, relaxation would be far from complete, so the factor has to be found.

## Exact solution for the spacing

### Mean strain

Start from a film in perfect registry with the substrate. It is compressed, and its strain along $x$ is $-f$ to first order in $f$. Now introduce the dislocations, and let $\mathbf u$ be the additional displacement they cause.

Draw a rectangular circuit around one dislocation. Its upper side runs through the film from $x$ to $x+L$, its lower side runs back through the substrate, and two vertical sides close it. The displacement gained around the circuit is the Burgers vector. The displacement gradients repeat with period $L$, so the vertical sides contribute equal amounts with opposite signs and cancel. For the $x$ component this leaves

$$\int_x^{x+L}\left(\frac{\partial u_x}{\partial x}\right)_{\rm film}dx-\int_x^{x+L}\left(\frac{\partial u_x}{\partial x}\right)_{\rm sub}dx=b .$$

Dividing by $L$ turns the integrals into mean strains:

$$\langle\varepsilon_{xx}\rangle_{\rm film}-\langle\varepsilon_{xx}\rangle_{\rm sub}=\frac bL .$$

The force in the film must be balanced by the substrate. If the substrate has thickness $H$ and a similar modulus, its strain is smaller than that of the film by a factor of order $h/H$. For a thick substrate it can be dropped. The film strain is then $-f+b/L$, and the unrelieved mismatch is

$$\delta=f-\frac bL .$$

Complete relaxation requires $\delta=0$, so

$$\boxed{L=\frac bf=40\ \text{nm}}$$

This corresponds to 25 dislocations per micrometre along $x$. The derivation used neither the elastic constants nor the height of the upper side, so the mean relief is the same at every height in the film.

An independent check adds the standard isotropic stress fields of the individual edge dislocations in an infinite medium. At 20 nm on either side of their plane, the difference in mean strain is 1.0000% for $L=40$ nm and 0.5000% for $L=80$ nm. Doubling the spacing thus leaves half the mismatch unrelieved.

### Counting lattice planes

The result can also be read from the lattice. For a larger film period, one film plane is missing at each dislocation. Between equivalent positions there are $N$ film periods and $N+1$ substrate periods:

$$Na_f=(N+1)a_s=L .$$

The first equality gives $N=a_s/(a_f-a_s)$. Therefore

$$L=Na_f=\frac{a_fa_s}{a_f-a_s}=\frac{a_f}{f}.$$

If 0.4 nm is the film period, the spacing is 40.0 nm. If it is the substrate period, then $a_f=0.404$ nm and the spacing is 40.4 nm. For a film one percent smaller than the substrate, $N+1$ is replaced by $N-1$. With $a_s=0.400$ nm and $a_f=0.396$ nm, the spacing is 39.6 nm. The choice of reference lattice thus changes the answer by about 1%, which is the order of the terms dropped when strains are added linearly.

### Which part of the Burgers vector counts

Suppose each dislocation also has a component $b_z$ normal to the interface. The equation for $u_x$ is unchanged, so this component relieves no mean mismatch along $x$. The length of the whole Burgers vector must therefore not be used in $L=b/f$.

The same circuit applied to $u_z$ gives a difference in mean slope $\langle\partial u_z/\partial x\rangle$ of $b_z/L$. The top surface is free, so the mean shear stress on planes parallel to it vanishes, and with it the mean shear strain. The slope must then be a rotation. If all $b_z$ have the same sign and equal 0.4 nm, the film is tilted by $0.4/40=0.01$ rad, or 0.57 degrees. If the signs alternate, the mean tilt vanishes.

## Local strain above the interface

Between the cores the film stays locked to the substrate. In the displacement $\mathbf u$, the jump of $u_x$ across the interface is therefore a staircase with a step $b$ at each core. Subtract the ramp $bx/L$, which is the uniform expansion already found. Apart from a constant shift, the remainder for $0<x<L$ is the sawtooth

$$g(x)=b\left(\frac12-\frac xL\right)=\sum_{m=1}^{\infty}\frac{b}{\pi m}\sin\frac{2\pi mx}{L}.$$

Consider one harmonic, $g_m\sin kx$, with $g_m=b/(\pi m)$ and $k=2\pi m/L$. Film and substrate are given the same isotropic elastic constants, with shear modulus $\mu$ and Poisson ratio $\nu$. For now the film is treated as infinitely thick. By symmetry, $u_x$ is $+\tfrac12g_m\sin kx$ on the film side and the opposite on the substrate side. The normal stress $\sigma_{zz}$ is odd in $z$ and continuous, so it vanishes at $z=0$.

These conditions are met in the film by the stress function

$$\phi=Az\,e^{-kz}\cos kx .$$

It is $z$ times a harmonic function and is therefore biharmonic, as plane elasticity requires. Its stresses are

$$\sigma_{xx}=\frac{\partial^2\phi}{\partial z^2}=Ak(kz-2)e^{-kz}\cos kx,$$

$$\sigma_{zz}=\frac{\partial^2\phi}{\partial x^2}=-Ak^2z\,e^{-kz}\cos kx,$$

$$\sigma_{xz}=-\frac{\partial^2\phi}{\partial x\,\partial z}=Ak(1-kz)e^{-kz}\sin kx .$$

The dislocations cause no strain along $y$. Hooke's law then reads $2\mu\varepsilon_{xx}=(1-\nu)\sigma_{xx}-\nu\sigma_{zz}$, and insertion gives

$$\varepsilon_{xx}=-\frac{Ak(1-\nu)}{\mu}e^{-kz}\left[1-\frac{kz}{2(1-\nu)}\right]\cos kx .$$

At $z=0$ this must equal the derivative of $\tfrac12g_m\sin kx$, which is $\tfrac12kg_m\cos kx$. Hence $A=-\mu g_m/[2(1-\nu)]$. Since $\tfrac12kg_m=b/L$ for every $m$,

$$\varepsilon_{xx}^{(m)}=\frac bL e^{-kz}\left[1-\frac{kz}{2(1-\nu)}\right]\cos kx .$$

Take $\nu=0.3$ and $L=40$ nm. At $z=20$ nm the first harmonic has $kz=\pi$, and its amplitude is

$$1\,\%\times e^{-\pi}\left|1-\frac{\pi}{1.4}\right|=0.054\,\%.$$

At $z=40$ nm it is 0.0065%. The amplitude depends on $m$ and $z$ through the product $mz$ alone, so 0.0065% is also the size of the second harmonic at 20 nm. A film can thus have zero mean strain and still be strongly strained near the interface. The exponential factor of the first harmonic has a decay length of $L/(2\pi)=6.4$ nm. The amplitude itself does not fall as a simple exponential, because the bracket changes sign at $kz=2(1-\nu)$, here at a height of 8.9 nm.

## Residual mismatch at finite thickness

### Energy of the dislocations

The Burgers vector is now taken to lie entirely along $x$. Any other component would add line energy without relieving the mismatch along $x$.

The interface traction that maintains one harmonic has amplitude $\tau=\mu kg_m/[2(1-\nu)]$, from $\sigma_{xz}$ at $z=0$. The stored energy is half of traction times displacement jump. The average of $\sin^2kx$ supplies another factor of one half, so the energy per area is

$$\frac12\cdot\frac12\,\tau g_m=\frac{\mu kg_m^2}{8(1-\nu)} .$$

Multiplication by $L$ gives the energy per length of one dislocation. With $k=2\pi m/L$ and $g_m=b/(\pi m)$, the sum over harmonics is

$$W=\frac{\mu b^2}{4\pi(1-\nu)}\sum_{m=1}^{\infty}\frac1m .$$

The sum diverges because the sawtooth has a perfectly sharp step. A core of radius $r_0$ smooths the step, which is modelled by a factor $e^{-kr_0}$ in each term:

$$\sum_{m=1}^{\infty}\frac{e^{-2\pi mr_0/L}}m=-\ln\left(1-e^{-2\pi r_0/L}\right)\simeq\ln\frac{L}{2\pi r_0}.$$

The last form holds for $r_0\ll L/(2\pi)$. For $r_0=0.1$ nm and $L=40$ nm the logarithm is 4.15.

### Balance with the film energy

The uniform part of the film strain is $-\delta$. Its energy adds to that of the ripple without a cross term, because the ripple averages to zero over a period.

For the uniform strain, the film is clamped along $y$ and free along $z$. With $\varepsilon_{yy}=0$ and $\sigma_{zz}=0$, Hooke's law gives $\sigma_{yy}=\nu\sigma_{xx}$. With Young's modulus $E=2\mu(1+\nu)$,

$$\varepsilon_{xx}=\frac{\sigma_{xx}-\nu\sigma_{yy}}E=\frac{1-\nu^2}{E}\sigma_{xx}=\frac{1-\nu}{2\mu}\sigma_{xx}.$$

The modulus is therefore $M=2\mu/(1-\nu)$, and the prefactor of $W$ becomes $Mb^2/(8\pi)$. With $n=1/L$, the total energy per area is

$$F(n)=\frac{Mh}{2}(f-bn)^2+\frac{Mb^2n}{8\pi}\ln\frac{1}{2\pi r_0n}.$$

Its derivative must vanish:

$$-Mhb(f-bn)+\frac{Mb^2}{8\pi}\left[\ln\frac1{2\pi r_0n}-1\right]=0 .$$

The $-1$ comes from differentiating the logarithm. Since $f-bn=\delta$,

$$\delta=\frac{b}{8\pi h}\left[\ln\frac{L}{2\pi r_0}-1\right].$$

The second derivative is $Mb^2[h-L/(8\pi)]$. It is positive here, so this is a minimum.

The formula assumes that the ripple has died out before it reaches the top surface, which requires $h\gg L/(2\pi)$. At 100 nm the infinite-film formula gives a first harmonic of only $1.5\times10^{-6}\,\%$, so the condition is well met. In practice the free surface changes $\delta$ by only about 2% or less down to $h\approx10$ nm. Below a critical thickness between 8 and 10 nm for these parameters, no array lowers the energy. The film then stays in registry with $\delta=f$, and this formula no longer applies.

### Numbers for the 100 nm film

Using $L=40$ nm in the logarithm gives

$$\delta\approx\frac{0.4}{8\pi\times100}(4.15-1)=0.050\,\%.$$

The slightly larger spacing $L=b/(f-\delta)$ must then be put back into the logarithm. The consistent result is $\delta=0.051\,\%$ and $L=42$ nm. Direct minimization of the energy, with the harmonics summed explicitly, also gives 0.051%.

The core radius is known only roughly. Doubling it to 0.2 nm lowers the dislocation energy, and the residual mismatch falls to 0.040%. Within this isotropic model, about 95% of the mismatch is relieved in equilibrium. Elastic anisotropy shifts the result by a comparable amount: cubic constants like those of BaTiO$_3$ give about 0.068% (93% relief), and those of SrTiO$_3$ give about 0.054%. If every dislocation also had a normal component of 0.4 nm with the same sign, the line energy would roughly double and the relief would be about 90%. Complete relaxation is the limit of a thick film, since $\delta$ falls as $1/h$ apart from the slow change of the logarithm.

## Comparison of the estimate with the solution

For the spacing, scaling gave $b/f$ with an unknown factor. The circuit argument shows that the factor is one, up to the 1% ambiguity of the reference lattice. The estimate succeeds because complete relaxation is a geometrical condition: each dislocation supplies a displacement $b$, and a length $L$ requires $fL$.

For the residual mismatch, scaling gave $b/h=0.4\,\%$, while the solution gives 0.05%. The missing factor is

$$\frac{\ln[L/(2\pi r_0)]-1}{8\pi}\approx\frac{3.15}{25.1}\approx0.13 .$$

The estimate has the right dependence on thickness, apart from the logarithm, but is about eight times too large. Part (b) depends on an energy balance, whose numerical factors do not follow from geometry.

## When the second direction is also mismatched

Suppose that the film is also one percent too large along $y$ and that no dislocations relieve this mismatch. Then $\varepsilon_{yy}=-f$. With $\sigma_{zz}=0$, Hooke's law gives

$$\sigma_{xx}=M(\varepsilon_{xx}+\nu\varepsilon_{yy}).$$

A spacing of 40 nm still makes the mean $\varepsilon_{xx}$ zero, but it leaves a compressive stress $-M\nu f$. The stress along $x$ vanishes at $\varepsilon_{xx}=+\nu f=0.3\,\%$. The dislocations must then supply a strain of $1.3\,\%$:

$$L=\frac{0.4\ \text{nm}}{0.013}=31\ \text{nm}.$$

Zero strain and zero stress along $x$ are thus different conditions when the other direction remains strained. The 40 nm answer refers to zero strain.

## Cooling and polarization

The numbers used here are rough typical values for a perovskite-oxide ferroelectric film on a perovskite-oxide substrate, not data for a particular compound. A period near 0.4 nm and a mismatch of about one percent belong to this class. Agreement along $y$ is an idealization: a cubic film on the (001) surface of a cubic substrate, with their axes aligned, is equally mismatched along $x$ and $y$. So far the mismatch at growth has been used. At the temperature of use it can be different.

Let the film's thermal expansion coefficient exceed that of the substrate by $3\times10^{-6}$ K$^{-1}$. Cooling by 600 K then changes the mismatch by

$$-3\times10^{-6}\times600=-0.18\,\%.$$

Let the film also acquire a polarization of 25 uC/cm2, or 0.25 C/m², normal to its plane. With an electrostrictive coefficient of $-0.04$ m⁴/C², its unstrained in-plane size changes by

$$-0.04\times(0.25)^2=-0.25\,\%.$$

The polarization is held at this value and in this direction. This is an assumption: in a real film the polarization responds to the strain, and the tension found below favours a polarization lying in the plane. For BaTiO$_3$, whose values are close to those used here, a single-domain Landau model at room temperature does put the polarization in the plane at this strain. The spontaneous strain along $x$ and $y$ is then an expansion of roughly 0.2%, which removes most of the tension, and a clamped in-plane shear appears instead. The numbers below hold only while the polarization is kept normal to the film. The mismatch at the temperature of use becomes

$$1.00\,\%-0.18\,\%-0.25\,\%=0.57\,\%.$$

If the dislocations are frozen in at 40 nm, they still supply 1.00%. The film is then under a mean tensile strain of 0.43% along $x$, relative to its unstrained, polarized state. If the array could readjust to zero mean strain along $x$, the spacing would grow to $0.4/0.0057=70$ nm.

This change is much larger than the 0.05% left by the finite thickness. Along $y$ the periods agreed at growth, and the film is held to the substrate. If its thermal and electrostrictive contractions are the same along $y$ as along $x$, they leave a tensile strain of $0.18\,\%+0.25\,\%=0.43\,\%$ there too, which these dislocations cannot relieve. For part (c), therefore, the film does not remain unstrained. Even freely moving dislocations would not restore the unstrained state. With the film still stretched along $y$, they would approach zero stress along $x$, not zero strain. For $\nu=0.3$ this means a mean strain of $-0.3\times0.43\,\%=-0.13\,\%$ along $x$. The dislocations then supply $0.57\,\%-0.13\,\%=0.44\,\%$, and the spacing in a very thick film is about 91 nm instead of 70 nm. In the 100 nm film the line energy of the dislocations raises the equilibrium spacing further, to about 107 nm in the isotropic model with $r_0=0.1$ nm. Cubic elastic anisotropy moves this value by up to about 10 nm. Real arrays may also be unevenly spaced, and relaxation may stop early if dislocations cannot form or move. The mean relief is then $b$ times the actual number of dislocations per length, and the equilibrium value of part (b) need not be reached.

The input values and most of the results are collected in the numerical output below.

## Table of computed values

```
In-plane Burgers component b: 0.400 nm
Mismatch f: 1.000 %
Spacing for complete relaxation L: 40.00 nm
Dislocations per micrometre: 25.0 per um
Relief from summed fields at L: 1.0000 %
Relief from summed fields at 2L: 0.5000 %
Counted spacing, b = film period: 40.00 nm
Counted, b = substrate, larger film: 40.40 nm
Counted, b = substrate, smaller film: 39.60 nm
Mean strain, normal component only: 2.3e-08
Tilt if normal component is also b: 0.573 degree
Film thickness h: 100.0 nm
Poisson ratio nu: 0.30
Core radius r0: 0.10 nm
Decay length L/(2 pi): 6.37 nm
Ripple amplitude at z = 20 nm: 0.0538 %
Ripple amplitude at z = 40 nm: 0.0065 %
Ripple amplitude at z = h: 1.5e-06 %
Logarithm ln(L/(2 pi r0)): 4.154
Line energy / prefactor, quadrature: 4.159
Residual mismatch, formula: 0.0510 %
Residual mismatch, minimization: 0.0513 %
Equilibrium spacing, formula: 42.15 nm
Larger core radius: 0.20 nm
Residual, larger core: 0.0398 %
Spacing, larger core: 41.66 nm
Zero-stress x strain, y unrelieved: 0.300 %
Zero-stress spacing, y unrelieved: 30.77 nm
Expansion difference (rough): 3.0e-06 1/K
Cooling interval (rough): 600 K
Thermal change of mismatch: -0.180 %
Polarization (rough): 25.0 uC/cm2
Electrostriction (rough): -0.040 m4/C2
Spontaneous in-plane strain: -0.250 %
Mismatch at temperature of use: 0.570 %
Tensile strain with frozen array: 0.430 %
Spacing if array could readjust: 70.18 nm
```
